# Excess base current and gain loss after emitter-base stress

Reverse emitter-base stress is taken here to leave new traps where the emitter-base junction meets the oxide. I want the base current they add under forward bias, and the resulting loss of gain.

## Premises and conventions

- The transistor is an npn. $V$ is the forward voltage across the emitter-base junction, $V_t=kT/q$, and $v=V/V_t$. Series resistance is left out, so $V=V_{BE}$.
- Stress adds $\Delta N_{it}$ traps per unit area of interface, all over the space-charge region. They sit at the intrinsic level, have degeneracy factor one, and capture electrons and holes with the same cross-section $\sigma$ and thermal velocity $v_{th}$. I write $s=\sigma v_{th}\Delta N_{it}$.
- Carriers are nondegenerate. Both quasi-Fermi levels are flat across the space-charge region and lie $qV$ apart.
- The charge in the new traps does not alter the potential. The other parts of the base current, and the collector current at given $V$, are the same before and after stress.
- The emitter has area $A$ and perimeter $P$. The junction edge is treated as straight, without corner corrections.
- $E>0$ is the magnitude of the field along the interface, perpendicular to the emitter edge, at the point where $n=p$. To begin with it is uniform over the region that contributes.

## Recombination rate at the traps

Let $f$ be the fraction of traps holding an electron. Electrons are captured at the rate $\sigma v_{th}n(1-f)$ per trap and emitted at the rate $e_nf$. In equilibrium these balance, and for a level at the intrinsic energy $f_0/(1-f_0)=n_0/n_i$. Hence $e_n=\sigma v_{th}n_i$. The same balance for holes, with $n_0p_0=n_i^2$, gives $e_p=\sigma v_{th}n_i$.

In steady state the net electron capture equals the net hole capture:

$$n(1-f)-n_if=pf-n_i(1-f).$$

Collecting the terms in $f$,

$$f=\frac{n+n_i}{n+p+2n_i}.$$

I put this back into the electron side and multiply by $s$. The numerator is $n(n+p+2n_i)-(n+n_i)^2=np-n_i^2$, so the net recombination rate per unit area is

$$U=s\,\frac{np-n_i^2}{n+p+2n_i}.$$

At fixed $n$ and $p$ the rate is proportional to the trap density. The difference between the stressed and the fresh device therefore contains only the added density, which is why $s$ is built from $\Delta N_{it}$.

## Carriers along the interface

Flat quasi-Fermi levels give $np=n_i^2e^{v}$ throughout the region. I put $x=0$ where $n=p=n_ie^{v/2}$ and let $x$ grow towards the emitter. The electrostatic potential rises in that direction, by $Ex$ relative to the origin. With $u=Ex/V_t$,

$$n=n_ie^{v/2}e^{u},\qquad p=n_ie^{v/2}e^{-u}.$$

The rate becomes

$$U=s\,n_i\,\frac{e^{v}-1}{2e^{v/2}\cosh u+2}.$$

It peaks at $u=0$, where $\cosh u$ is smallest.

## Integrating across the junction

Each recombination event consumes one hole, which the base contact must replace. The excess base current is therefore $q$ times the integral of $U$ over the interface. With $dx=(V_t/E)\,du$,

$$\Delta I_B=q\,s\,n_iP\,\frac{V_t}{E}\int_{-\infty}^{\infty}\frac{e^{v}-1}{2e^{v/2}\cosh u+2}\,du.$$

The infinite limits mean that the uniform-field region is many lengths $V_t/E$ wide.

Let $a=e^{-v/2}$, with $0<a<1$ for forward bias. The integrand is $\sinh(v/2)/(\cosh u+a)$. I substitute $t=\tanh(u/2)$, for which $\cosh u=(1+t^2)/(1-t^2)$ and $du=2\,dt/(1-t^2)$:

$$\int_{-\infty}^{\infty}\frac{du}{\cosh u+a}=\int_{-1}^{1}\frac{2\,dt}{(1+a)+(1-a)t^2}=\frac{4}{\sqrt{1-a^2}}\arctan\sqrt{\frac{1-a}{1+a}}.$$

If $a=\cos\theta$, the square root inside the arctangent is $\tan(\theta/2)$, so the integral is $2\theta/\sin\theta$. Also $\sinh(v/2)=(1-a^2)/(2a)=\sin^2\theta/(2a)$. The product is $\theta\sin\theta/a$, and

$$\Delta I_B=q\,s\,n_iP\,\frac{V_t}{E}\,e^{v/2}\sqrt{1-e^{-v}}\,\arccos\!\left(e^{-v/2}\right).$$

This vanishes at $V=0$, as it must. For $V\gg V_t$ the square root tends to 1 and the arccosine to $\pi/2$:

$$\boxed{\Delta I_B=q\,s\,n_iP\,\frac{\pi kT}{2qE}\,\exp\!\left(\frac{qV_{BE}}{2kT}\right)}$$

In this limit the peak rate is $s\,n_ie^{v/2}/2$. The current is therefore the same as if the peak rate held over a strip of width $\pi V_t/E$ around the emitter.

## Loss of gain

I define $\beta=I_C/I_B$ and compare the two states at the same $V$. Since $I_C$ is unchanged, this is also a comparison at the same collector current, and

$$\Delta\!\left(\frac1\beta\right)=\frac{\Delta I_B}{I_C}.$$

For low injection I take $I_C=AJ_C$ with $J_C=J_0e^{v}$. Then $e^{v/2}=\sqrt{J_C/J_0}$, and

$$\Delta\!\left(\frac1\beta\right)=\frac{\pi kT\,s\,n_i}{2E\sqrt{J_0}}\;\frac{P}{A}\;J_C^{-1/2}.$$

At fixed $E$ the change in reciprocal gain is proportional to $P/A$ and to $J_C^{-1/2}$. If the gain before stress is $\beta_0$, the gain afterwards is

$$\beta_1=\frac{\beta_0}{1+\beta_0\,\Delta(1/\beta)}.$$

## The field and its bias dependence

$E$ belongs to the forward bias at which the gain is read, so I need a junction model for it. I take an abrupt n$^+$p junction with uniform acceptor density $N_A$ on the base side, donor density above $N_A$, permittivity $\varepsilon$, and the potential drop entirely on the p side. The interface has the same potential profile as the bulk junction, and the depletion approximation is used.

At a distance $y$ from the edge of the neutral p region, Poisson's equation gives the potential $\psi=qN_Ay^2/(2\varepsilon)$ and the field $qN_Ay/\varepsilon=\sqrt{2qN_A\psi/\varepsilon}$. The hole density is $N_Ae^{-\psi/V_t}$. It equals $n_ie^{v/2}$ at

$$\psi_*=V_t\ln\frac{N_A}{n_i}-\frac V2,$$

where I require $\psi_*>0$. Hence

$$E=\sqrt{\frac{2qN_A\psi_*}{\varepsilon}}.$$

Forward bias lowers $\psi_*$ and with it $E$, so the current rises slightly faster than $e^{v/2}$. Since $\ln E$ contains $\tfrac12\ln\psi_*$ and $d\psi_*/dv=-V_t/2$, the local exponent is

$$\frac{d\ln\Delta(1/\beta)}{d\ln J_C}=-\frac12-\frac{d\ln E}{dv}=-\frac12+\frac{V_t}{4\psi_*}.$$

The power $-1/2$ is thus the result for constant field, approached when $\psi_*\gg V_t$.

The field also varies along $y$. To see what this does, I write $h=\psi_*/V_t$ and $y=r\,y_*$, where $y_*=2\psi_*/E$ is the crossing point. Then $u=h(r^2-1)$ and $(E/V_t)\,dy=2h\,dr$. The factor $\pi/2$ in the boxed result is replaced by

$$G=\int_0^{\sqrt2}\frac{h\,dr}{\cosh[h(r^2-1)]}.$$

The upper limit is at $u=h$. With the donor density above $N_A$, the junction lies beyond this point. The part left out adds less than $e^{-h}$ to $G$, because there $1/(2\cosh u)<e^{-u}$ and the field exceeds $E$.

## Illustration: a polysilicon-emitter npn after reverse stress

I consider a model polysilicon-emitter npn stressed at a reverse emitter-base voltage of 4 V and then read at $V_{BE}=$ 0.6 V and 300 K. The emitter measures 500 nm by 5000 nm, so $P=$ 0.00110 cm and $A=$ 2.50 × 10⁻⁸ cm².

All remaining inputs are assumed model parameters:

| Assumed quantity | Value |
|---|---|
| intrinsic density $n_i$ | 10¹⁰ cm⁻³ |
| relative permittivity | 12 |
| acceptor density $N_A$ | 10¹⁸ cm⁻³ |
| added traps $\Delta N_{it}$ | 10¹¹ cm⁻² |
| cross-section $\sigma$ | 10⁻¹⁵ cm² |
| thermal velocity $v_{th}$ | 10⁷ cm/s |
| collector prefactor $J_0$ | 2 × 10⁻¹¹ A/cm² |
| gain before stress $\beta_0$ | 100 |

**Field.** The crossing potential is $\psi_*=$ 0.176 V, which gives $E=$ 2.31 × 10⁵ V/cm. The carrier density at the crossing is below a hundredth of $N_A$, consistent with depletion there. The ratio $G/(\pi/2)$ is 1.025, so I keep the uniform-field formula.

The stress voltage must not be used for this field. If the p region is wide enough to hold the depletion layer, its potential drop during stress exceeds 4 V, and the peak field exceeds 1.10 × 10⁶ V/cm. Inserting that peak field would make the calculated current too small by a factor of more than 4.76.

**Excess current.** The recombination velocity parameter is $s=$ 1000 cm/s, and the equivalent strip is 3.52 nm wide. The boxed result gives $\Delta I_B=$ 3.40 × 10⁻¹¹ A.

**Gain.** The collector current density is $J_C=$ 0.240 A/cm², so $I_C=$ 6.01 × 10⁻⁹ A and $\Delta(1/\beta)=$ 0.00567. The gain falls from 100 to 63.8. The local exponent of $J_C$ at this bias is −0.463, against $-1/2$ for constant field.